# Maxwell-Wagner Charging of a Two-Layer Leaky GaN Buffer: test program

```python
"""Maxwell-Wagner charging of a two-layer leaky buffer.

Result under test: after a voltage step V the interface charge per area is
    Q(t) = Q_inf * (1 - exp(-t/tau)),
    tau = (eps1*d2 + eps2*d1) / (sig1*d2 + sig2*d1),
    Q_inf = V*(eps2*sig1 - eps1*sig2) / (sig1*d2 + sig2*d1).
Layer 1 touches the electron gas (2DEG, potential 0), layer 2 touches the
substrate (potential -V). eps: permittivity, sig: conductivity, d: thickness.
Fields and currents are positive from the 2DEG towards the substrate.
The independent side solves Poisson and continuity equations on many cells.
SI units are used internally.
"""
import numpy as np
from scipy.constants import epsilon_0, elementary_charge as q_e, k as k_B
from scipy.integrate import solve_ivp
from scipy.linalg import eigh


class CellModel:
    """Poisson and charge continuity on cells of given width and material."""

    def __init__(self, width, eps, sig):
        self.eps, self.sig = eps, sig
        n = len(width)
        self.diff = np.zeros((n - 1, n))
        for j in range(n - 1):
            self.diff[j, j], self.diff[j, j + 1] = -1.0, 1.0
        self.grad = self.diff.T / width[:, None]
        self.drive = np.zeros(n)
        self.drive[-1] = 1.0 / width[-1]
        self.k_eps = self.diff @ (eps[:, None] * self.grad)
        self.k_sig = self.diff @ (sig[:, None] * self.grad)
        self.jac = -self.k_sig @ np.linalg.inv(self.k_eps)

    def field(self, charge, volt):
        source = charge - self.diff @ (self.eps * self.drive) * volt
        phi = np.linalg.solve(self.k_eps, source)
        return self.grad @ phi + self.drive * volt

    def charge_rate(self, charge, volt):
        return -self.diff @ (self.sig * self.field(charge, volt))

    def evolve(self, charge, volt, duration):
        sol = solve_ivp(lambda t, y: self.charge_rate(y, volt),
                        (0.0, duration), charge, method="Radau",
                        jac=self.jac, rtol=1e-8, atol=1e-12)
        assert sol.success
        return sol.y[:, -1]

    def terminal_current(self, charge, volt):
        e_now = self.field(charge, volt)
        e_rate = self.field(self.charge_rate(charge, volt), 0.0)
        return self.sig[0] * e_now[0] + self.eps[0] * e_rate[0]

    def rates(self):
        return eigh(self.k_sig, self.k_eps, eigvals_only=True)


def two_layer_cells(layers, n1=6, n2=9):
    e1, e2, s1, s2, d1, d2 = layers
    return CellModel(np.r_[np.full(n1, d1 / n1), np.full(n2, d2 / n2)],
                     np.r_[np.full(n1, e1), np.full(n2, e2)],
                     np.r_[np.full(n1, s1), np.full(n2, s2)])


def derived(layers, volt):
    """Closed formulas: tau, final charge, final current, current transient."""
    e1, e2, s1, s2, d1, d2 = layers
    cap_sum = e1 * d2 + e2 * d1
    con_sum = s1 * d2 + s2 * d1
    contrast = e2 * s1 - e1 * s2
    return (cap_sum / con_sum, volt * contrast / con_sum,
            s1 * s2 * volt / con_sum,
            volt * d1 * d2 * contrast**2 / (cap_sum**2 * con_sum))


def density_change(layers, charge, volt):
    """Closed formula for the change of 2DEG electron density."""
    e1, e2, s1, s2, d1, d2 = layers
    return -e1 * (e2 * volt - charge * d2) / (e1 * d2 + e2 * d1) / q_e


# Chosen model parameters
er1, er2 = 9.0, 10.0
sig1, sig2 = 1e-12, 1e-11
d1, d2 = 1e-6, 3e-6
volt, t_stress, t_rec = 50.0, 20.0, 30.0
n0 = 8e16
temp, temp_hot = 300.0, 400.0
act1, act2 = 0.8, 0.6
eps1, eps2 = er1 * epsilon_0, er2 * epsilon_0
base = (eps1, eps2, sig1, sig2, d1, d2)

# Slow, leaky, blocking and matched upper layers
cases = {
    "slow": base,
    "leaky": (eps1, eps2, 2e-11, 3e-12, d1, d2),
    "blocking": (eps1, eps2, 0.0, sig2, d1, d2),
    "matched": (eps1, eps2, 0.9e-11, 1.0e-11, d1, d2),
}
n1, n2 = 6, 9
final_sign = {}
for name, layers in cases.items():
    model = two_layer_cells(layers, n1, n2)
    tau_c, q_inf_c, j_inf_c, j_amp_c = derived(layers, volt)
    q_scale = layers[0] * volt / layers[4]
    j_scale = max(layers[2], layers[3]) * volt / layers[4]
    n_scale = q_scale / q_e

    # Every relaxation rate: bulk modes of both layers and one interface mode
    expected = np.sort(np.r_[np.full(n1 - 1, layers[2] / layers[0]),
                             np.full(n2 - 1, layers[3] / layers[1]),
                             1.0 / tau_c])
    assert np.allclose(model.rates(), expected, rtol=1e-8, atol=1e-11)

    # Stress from the uncharged state
    start = np.zeros(n1 + n2 - 1)
    j_start = model.terminal_current(start, volt)
    assert abs(j_start - j_inf_c - j_amp_c) < 1e-8 * j_scale
    stressed = model.evolve(start, volt, t_stress)
    q_formula = q_inf_c * (1 - np.exp(-t_stress / tau_c))
    assert abs(stressed[n1 - 1] - q_formula) < 1e-6 * q_scale
    assert np.max(np.abs(np.delete(stressed, n1 - 1))) < 1e-8 * q_scale
    j_formula = j_inf_c + j_amp_c * np.exp(-t_stress / tau_c)
    j_cells = model.terminal_current(stressed, volt)
    assert abs(j_cells - j_formula) < 1e-6 * j_scale
    dn_cells = -layers[0] * model.field(stressed, volt)[0] / q_e
    dn_formula = density_change(layers, q_formula, volt)
    assert abs(dn_cells - dn_formula) < 1e-6 * n_scale

    # Recovery at zero bias
    rested = model.evolve(stressed, 0.0, t_rec)
    dn_cells = -layers[0] * model.field(rested, 0.0)[0] / q_e
    c1, c2 = layers[0] / layers[4], layers[1] / layers[5]
    dn_formula = (q_formula * np.exp(-t_rec / tau_c) / q_e) * c1 / (c1 + c2)
    assert abs(dn_cells - dn_formula) < 1e-6 * n_scale
    final_sign[name] = stressed[n1 - 1] / q_scale

assert final_sign["slow"] < -0.01 and final_sign["blocking"] < -0.01
assert final_sign["leaky"] > 0.01 and abs(final_sign["matched"]) < 1e-6

# Worked values
tau, q_inf, j_inf, j_amp = derived(base, volt)
tau1, tau2 = eps1 / sig1, eps2 / sig2
g1, g2 = sig1 / d1, sig2 / d2
c1, c2 = eps1 / d1, eps2 / d2
assert min(tau1, tau2) < tau < max(tau1, tau2)
assert np.isclose(tau, (g1 * tau1 + g2 * tau2) / (g1 + g2), rtol=1e-12)
series_rc = (1 / g1 + 1 / g2) * c1 * c2 / (c1 + c2)
tau_block = derived(cases["blocking"], volt)[0]
q_stress = q_inf * (1 - np.exp(-t_stress / tau))

# Finite transition between the layers, resolved by fine cells
grade = 20e-9
edges = np.r_[np.linspace(0, d1 - grade / 2, 7),
              np.linspace(d1 - grade / 2, d1 + grade / 2, 31)[1:],
              np.linspace(d1 + grade / 2, d1 + d2, 10)[1:]]
middle = 0.5 * (edges[1:] + edges[:-1])
mix = np.clip((middle - d1) / grade + 0.5, 0, 1)
graded = CellModel(np.diff(edges), eps1 + (eps2 - eps1) * mix,
                   sig1 + (sig2 - sig1) * mix)
q_graded = graded.evolve(np.zeros(len(middle) - 1), volt, t_stress).sum()
grade_error = q_graded / q_stress - 1
assert abs(grade_error) < 0.02


# Thermally activated conductivities
def layers_at(temperature):
    shift = q_e / k_B * (1 / temperature - 1 / temp)
    return (eps1, eps2, sig1 * np.exp(-act1 * shift),
            sig2 * np.exp(-act2 * shift), d1, d2)


def cell_interface_time(temperature):
    # Layer 1 is the slower one here, so its bulk modes come first
    return 1.0 / two_layer_cells(layers_at(temperature), n1, n2).rates()[n1 - 1]


def apparent_energy(temperature):
    _, _, s1, s2, a, b = layers_at(temperature)
    return (s1 / a * act1 + s2 / b * act2) / (s1 / a + s2 / b)


for t_test in (temp, temp_hot):
    lo, hi = t_test - 0.5, t_test + 0.5
    slope = (np.log(cell_interface_time(lo) / cell_interface_time(hi))
             / (q_e / k_B * (1 / lo - 1 / hi)) * q_e / q_e)
    assert abs(slope - apparent_energy(t_test)) < 1e-4
tau_hot = derived(layers_at(temp_hot), volt)[0]
assert np.isclose(tau_hot, cell_interface_time(temp_hot), rtol=1e-8)

e1_start = eps2 * volt / (eps1 * d2 + eps2 * d1)
e2_start = eps1 * volt / (eps1 * d2 + eps2 * d1)
e1_final = sig2 * volt / (sig1 * d2 + sig2 * d1)
e2_final = sig1 * volt / (sig1 * d2 + sig2 * d1)
long_model = two_layer_cells(base, n1, n2)
steady = np.linalg.solve(long_model.jac,
                         -long_model.charge_rate(np.zeros(n1 + n2 - 1), volt))
steady_field = long_model.field(steady, volt)
assert np.allclose(steady_field[[0, -1]], [e1_final, e2_final], rtol=1e-7)

dn_on = density_change(base, 0.0, volt)
dn_end = density_change(base, q_stress, volt)
dn_off = density_change(base, q_stress, 0.0)
dn_later = dn_off * np.exp(-t_rec / tau)
assert n0 + density_change(base, q_inf, volt) > 0


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Relative permittivity, layer 1", er1, "")
show("Relative permittivity, layer 2", er2, "")
show("Conductivity, layer 1 at 300 K", sig1, "S/m")
show("Conductivity, layer 2 at 300 K", sig2, "S/m")
show("Thickness, layer 1", d1 * 1e6, "um")
show("Thickness, layer 2", d2 * 1e6, "um")
show("Voltage across buffer", volt, "V")
show("Stress time", t_stress, "s")
show("Recovery time", t_rec, "s")
show("Initial 2DEG density", n0 * 1e-4, "cm^-2")
show("Capacitance per area, layer 1", c1, "F/m^2")
show("Capacitance per area, layer 2", c2, "F/m^2")
show("Conductance per area, layer 1", g1, "S/m^2")
show("Conductance per area, layer 2", g2, "S/m^2")
show("Dielectric relaxation time, layer 1", tau1, "s")
show("Dielectric relaxation time, layer 2", tau2, "s")
show("Maxwell-Wagner time, formula", tau, "s", ".5g")
show("Maxwell-Wagner time, cell model", cell_interface_time(temp), "s", ".5g")
show("Series R times series C (wrong time)", series_rc, "s")
show("Time with blocking layer 1", tau_block, "s")
show("Field in layer 1 just after step", e1_start * 1e-6, "MV/m")
show("Field in layer 2 just after step", e2_start * 1e-6, "MV/m")
show("Final field in layer 1", e1_final * 1e-6, "MV/m")
show("Final field in layer 2", e2_final * 1e-6, "MV/m")
show("Final interface charge", q_inf * 1e3, "mC/m^2")
show("Final interface charge / q", q_inf / q_e * 1e-4, "cm^-2")
show("Interface charge after stress", q_stress * 1e3, "mC/m^2")
show("Charge change from 20 nm grading", grade_error * 100, "%", ".2g")
show("Current density just after step", (j_inf + j_amp) * 1e6, "uA/m^2")
show("Final current density", j_inf * 1e6, "uA/m^2")
show("2DEG change just after step", dn_on * 1e-4, "cm^-2")
show("2DEG change at end of stress", dn_end * 1e-4, "cm^-2")
show("Image fraction C1/(C1+C2)", c1 / (c1 + c2), "")
show("2DEG change just after bias removal", dn_off * 1e-4, "cm^-2")
show("2DEG change after recovery time", dn_later * 1e-4, "cm^-2")
show("Resistance rise just after removal", (n0 / (n0 + dn_off) - 1) * 100, "%")
show("Resistance rise after recovery time",
     (n0 / (n0 + dn_later) - 1) * 100, "%")
show("Time until 1 % of charge remains", tau * np.log(100), "s")
show("Activation energy, layer 1", act1, "eV")
show("Activation energy, layer 2", act2, "eV")
show("Apparent activation energy at 300 K", apparent_energy(temp), "eV")
show("Apparent activation energy at 400 K", apparent_energy(temp_hot), "eV")
show("Maxwell-Wagner time at 400 K", tau_hot, "s")
print("ALL CHECKS PASSED")
```

It prints:

```
Relative permittivity, layer 1: 9
Relative permittivity, layer 2: 10
Conductivity, layer 1 at 300 K: 1e-12 S/m
Conductivity, layer 2 at 300 K: 1e-11 S/m
Thickness, layer 1: 1 um
Thickness, layer 2: 3 um
Voltage across buffer: 50 V
Stress time: 20 s
Recovery time: 30 s
Initial 2DEG density: 8e+12 cm^-2
Capacitance per area, layer 1: 7.969e-05 F/m^2
Capacitance per area, layer 2: 2.951e-05 F/m^2
Conductance per area, layer 1: 1e-06 S/m^2
Conductance per area, layer 2: 3.333e-06 S/m^2
Dielectric relaxation time, layer 1: 79.69 s
Dielectric relaxation time, layer 2: 8.854 s
Maxwell-Wagner time, formula: 25.2 s
Maxwell-Wagner time, cell model: 25.2 s
Series R times series C (wrong time): 28 s
Time with blocking layer 1: 32.76 s
Field in layer 1 just after step: 13.51 MV/m
Field in layer 2 just after step: 12.16 MV/m
Final field in layer 1: 38.46 MV/m
Final field in layer 2: 3.846 MV/m
Final interface charge: -2.724 mC/m^2
Final interface charge / q: -1.7e+12 cm^-2
Interface charge after stress: -1.492 mC/m^2
Charge change from 20 nm grading: 0.059 %
Current density just after step: 92.4 uA/m^2
Final current density: 38.46 uA/m^2
2DEG change just after step: -6.721e+11 cm^-2
2DEG change at end of stress: -1.352e+12 cm^-2
Image fraction C1/(C1+C2): 0.7297
2DEG change just after bias removal: -6.797e+11 cm^-2
2DEG change after recovery time: -2.067e+11 cm^-2
Resistance rise just after removal: 9.286 %
Resistance rise after recovery time: 2.652 %
Time until 1 % of charge remains: 116.1 s
Activation energy, layer 1: 0.8 eV
Activation energy, layer 2: 0.6 eV
Apparent activation energy at 300 K: 0.6462 eV
Apparent activation energy at 400 K: 0.735 eV
Maxwell-Wagner time at 400 K: 0.03218 s
ALL CHECKS PASSED
```
